# Induced gate noise and its drain correlation in a saturated long channel: test program

```python
"""Induced gate noise of a saturated long-channel MOS transistor.

Result under test (one-sided spectra, exp(+j w t), currents into the device):
  S_d  = 4kT gd0 * 2/3
  S_g  = 4kT (w C)^2 / gd0 * 16/135
  S_gd = <i_g i_d*> = +j 4kT w C / 9,   c = +j sqrt(5/32)
  next order: Re S_gd = -4kT gd0 * (44/945) * m * Omega^2
C = W L Cox, gd0 = channel conductance at zero drain bias, m = body factor,
Omega = w C / gd0.  Scaled units: voltage by overdrive U, length by L,
conductance by gd0, spectra by 4kT gd0.
The test solves a finite-volume channel with one noise source per link.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq


def channel(xi, u, a, m, pot, omega):
    """Noise spectra and admittances of the discretised channel.

    xi: node positions, u: mobile charge, a: factor in i = d(a v)/dxi + n,
    m: -du/dV at nodes, pot: static channel potential, omega: frequency.
    """
    h = np.diff(xi)
    links = len(h)
    w = np.zeros(links + 1)
    w[:-1] += h / 2
    w[1:] += h / 2
    k = np.arange(links)
    E = np.zeros((links, links + 1))
    E[k, k] = -a[:-1] / h
    E[k, k + 1] = a[1:] / h
    B = np.diff(np.eye(links), axis=0)
    inner = slice(1, -1)
    A = B @ E[:, inner] - 1j * omega * np.diag((w * m)[inner])
    # response to a unit noise current in each link
    v = np.linalg.solve(A, -B.astype(complex))
    td = E[-1, inner] @ v
    td[-1] += 1
    tg = -1j * omega * (w[inner] @ v)
    psd = (u[:-1] + u[1:]) / 2 / h
    out = {"dd": np.sum(abs(td)**2 * psd),
           "gg": np.sum(abs(tg)**2 * psd),
           "gd": np.sum(tg * td.conj() * psd),
           "weight": tg / (1j * omega * h)}
    out["c"] = out["gd"] / np.sqrt(out["gg"] * out["dd"])
    # unit voltage on gate, drain and source in turn
    drive = np.diff(pot) / h
    vg = np.linalg.solve(A, -B @ drive - 1j * omega * w[inner])
    out["Ygg"] = 1j * omega * (w.sum() - w[inner] @ vg)
    out["Ydg"] = E[-1, inner] @ vg + drive[-1] - 1j * omega * w[-1]
    vd = np.linalg.solve(A, -B @ E[:, -1])
    out["Ygd"] = -1j * omega * (w[inner] @ vd + w[-1])
    out["Ydd"] = (E[-1, inner] @ vd + E[-1, -1]
                  + 1j * omega * w[-1] * m[-1])
    vs = np.linalg.solve(A, -B @ E[:, 0])
    out["Ygs"] = -1j * omega * (w[inner] @ vs + w[0])
    return out


def saturated(m, omega, phi=0.0, links=500):
    """Constant body factor; phi = thermal voltage / U adds diffusion."""
    u = np.linspace(1, 0, links + 1)
    flux = u**2 / (2 * m) + phi * u
    xi = 1 - flux / flux[0]
    return channel(xi, u, u + m * phi, np.full(links + 1, m),
                   (1 - u) / m, omega)


def by_quadrature(charge, vsat):
    """Coefficients from the weight <V> - V for any static charge u(V)."""
    def integral(f):
        return quad(f, 0, vsat, epsabs=1e-13)[0]
    J = integral(charge)
    mean = integral(lambda V: V * charge(V)) / J
    dd = integral(lambda V: charge(V)**2) / J
    gg = integral(lambda V: charge(V)**2 * (mean - V)**2) / J**3
    gd = integral(lambda V: charge(V)**2 * (mean - V)) / J**2
    return dd, gg, gd


def close(x, y, tol):
    return abs(x - y) <= tol * abs(y)


# closed results
GAM, BET, CHI = 2 / 3, 16 / 135, 1 / 9
C_MAG = np.sqrt(5 / 32)
REAL2 = -44 / 945

# Nyquist theorem for the whole channel at zero drain bias
n_eq = 201
one = np.ones(n_eq)
eq = channel(np.linspace(0, 1, n_eq), one, one, 1.2 * one, 0 * one, 3.0)
assert close(eq["gg"], eq["Ygg"].real, 1e-8)
assert close(eq["dd"], eq["Ydd"].real, 1e-8)
assert close(eq["gd"], (eq["Ygd"] + np.conj(eq["Ydg"])) / 2, 1e-8)

# static profile by marching the current equation
for m in (1.0, 1.3):
    march = solve_ivp(lambda x, V: 1 / (2 * m * (1 - m * V)), (0, 0.98),
                      [0.0], rtol=1e-9, atol=1e-11)
    assert close(1 - m * march.y[0, -1], np.sqrt(0.02), 1e-5)

# low-frequency spectra, sign and admittances from the channel solver
small = 0.01
for m in (1.0, 1.3):
    r = saturated(m, small)
    assert close(r["dd"], GAM, 1e-3)
    assert close(r["gg"] / small**2, BET, 1e-3)
    assert close(r["gd"].imag / small, CHI, 1e-3)
    assert close(r["c"].imag, C_MAG, 1e-3)
    assert close(r["gd"].real / small**2, REAL2 * m, 1e-2)
    assert close(r["Ygg"].real / small**2, 4 / 45, 3e-3)
    assert close(r["Ygg"].imag / small, 1 - 1 / (3 * m), 3e-3)
    assert close(-r["Ygs"].imag / small, 2 / 3, 3e-3)
    assert close(r["Ydg"].real, 1 / m, 3e-3)
    q = by_quadrature(lambda V: 1 - m * V, 1 / m)
    assert np.allclose(q, (GAM, BET, CHI), rtol=1e-8)
    # local weight of each noise source and the place where it changes sign
    edge = np.linspace(1, 0, 501)
    s_mid = (edge[:-1] + edge[1:]) / 2
    assert np.max(abs(r["weight"].real - (2 * s_mid - 4 / 3))) < 5e-3
    s_zero = np.interp(0, r["weight"].real[::-1], s_mid[::-1])
    x_zero = 1 - s_zero**2
    assert abs(x_zero - 5 / 9) < 5e-3

# diffusion-dominated limit: full shot noise, S_d = 2 q I
assert close(saturated(1.2, small, phi=1e4)["dd"], 0.5, 1e-3)

# worked example: silicon p-channel device, phosphorus-doped body
q, kB, hbar = const.e, const.k, const.hbar
T, tox, L, W, U = 300.0, 10e-9, 2e-6, 100e-6, 0.5
mu, N_P, n_i, f = 100e-4, 1e22, 1e16, 20e6
eps_ox, eps_si = 3.9 * const.epsilon_0, 11.7 * const.epsilon_0
vt = kB * T / q
Cox = eps_ox / tox
phi0 = 2 * vt * np.log(N_P / n_i)
body = np.sqrt(2 * q * eps_si * N_P) / Cox
m = 1 + body / (2 * np.sqrt(phi0))
C = W * L * Cox
gd0 = mu * W * Cox * U / L
I_D = gd0 * U / (2 * m)
gm = gd0 / m
fT = gm / (2 * np.pi * (2 / 3) * C)
w = 2 * np.pi * f
Om = w * C / gd0
kT4 = 4 * kB * T
S_d = kT4 * GAM * gd0
S_g = kT4 * BET * (w * C)**2 / gd0
S_gd = kT4 * CHI * w * C
g_g = (w * 2 * C / 3)**2 / (5 * gd0)
assert close(S_g, kT4 * 4 / 3 * g_g, 1e-12)
now = saturated(m, Om)
top = saturated(m, 2 * np.pi * fT * C / gd0)
re_c = REAL2 * m * Om / np.sqrt(GAM * BET)
assert close(now["c"].real, re_c, 0.05)

# square-root depletion charge instead of a constant body factor
p0, kb = phi0 / U, body / np.sqrt(U)


def u_bulk(V):
    return 1 - V - kb * (np.sqrt(p0 + V) - np.sqrt(p0))


vsat = brentq(u_bulk, 0, 1)
bulk = by_quadrature(u_bulk, vsat)
V = np.linspace(0, vsat, 501)
flux = (V - V**2 / 2 + kb * np.sqrt(p0) * V
        - kb * 2 / 3 * ((p0 + V)**1.5 - p0**1.5))
ub = u_bulk(V)
lad = channel(flux / flux[-1], ub, ub, 1 + kb / (2 * np.sqrt(p0 + V)),
              V, small)
assert close(lad["dd"], bulk[0], 1e-3)
assert close(lad["gg"] / small**2, bulk[1], 2e-3)
assert close(lad["gd"].imag / small, bulk[2], 2e-3)
c_bulk = bulk[2] / np.sqrt(bulk[0] * bulk[1])

# diffusion along the whole channel
dif = saturated(m, small, phi=vt / U)

# other neglected effects, rough inputs
v_sat, m_hole, R_sheet, fingers = 8e4, 0.6, 10.0, 10
barrier, m_ox = 4.5, 0.4
N_trap, decay = 1e23, 1e-10       # per m^3 and eV; m
v_ratio = mu * U / (m * L) / v_sat
L_vs = (v_ratio / 2)**2 * L
dos = m_hole * const.m_e / (np.pi * hbar**2)
degen = Cox * U / q / (dos * kB * T)
F_ox = (Cox * U + body * Cox * np.sqrt(phi0)) / eps_ox
kappa = np.sqrt(2 * m_ox * const.m_e * q
                * (barrier - F_ox * tox / 2)) / hbar
log_tun = -2 * kappa * tox / np.log(10)
R_g = R_sheet * (W / fingers) / (3 * L) / fingers
C_gg = C * (1 - 1 / (3 * m))
r_gate = R_g * C_gg**2 * gd0 / (BET * C**2)
S_flick = gm**2 * q**2 * vt * N_trap * decay / (W * L * Cox**2 * f)

print(f"temperature {T:.0f} K, oxide {tox*1e9:.0f} nm")
print(f"L {L*1e6:.0f} um, W {W*1e6:.0f} um, fingers {fingers}")
print(f"overdrive U {U:.2f} V, mobility {mu*1e4:.0f} cm2/Vs")
print(f"phosphorus {N_P*1e-6:.1e} cm^-3, n_i {n_i*1e-6:.1e} cm^-3")
print(f"frequency {f*1e-6:.0f} MHz")
print(f"Cox {Cox*1e3:.3f} fF/um2, C = W L Cox {C*1e15:.1f} fF")
print(f"Cgs {2*C/3*1e15:.1f} fF, Cgg {C_gg*1e15:.1f} fF")
print(f"twice bulk Fermi potential {phi0:.3f} V, body factor m {m:.4f}")
print(f"saturation voltage U/m {U/m:.4f} V")
print(f"gd0 {gd0*1e3:.4f} mS, gm {gm*1e3:.4f} mS")
print(f"drain current {I_D*1e6:.1f} uA, fT {fT*1e-6:.1f} MHz")
print(f"Omega = w C/gd0 {Om:.4f}")
print(f"drain coefficient {GAM:.5f}, gate {BET:.5f}, cross {CHI:.5f}")
print(f"|c| {C_MAG:.5f}, correlated share {C_MAG**2:.5f}")
print(f"source weight changes sign at x/L {x_zero:.4f} (solver)")
print(f"S_d {S_d:.3e} A2/Hz, root {np.sqrt(S_d)*1e12:.3f} pA/rtHz")
print(f"S_g {S_g:.3e} A2/Hz, root {np.sqrt(S_g)*1e12:.4f} pA/rtHz")
print(f"Im S_gd {S_gd:.3e} A2/Hz")
print(f"gate conductance g_g {g_g*1e6:.4f} uS")
print(f"solver, Omega {small}: S_d coeff {r['dd']:.5f}")
print(f"  gate {r['gg']/small**2:.5f}, cross {r['gd'].imag/small:.5f}")
print(f"solver at {f*1e-6:.0f} MHz: c {now['c']:.4f}")
print(f"  first-order Re c {re_c:.4f}")
print(f"  S_d/formula {now['dd']/GAM:.4f}")
print(f"  S_g/formula {now['gg']/(BET*Om**2):.4f}")
OmT = 2 * np.pi * fT * C / gd0
print(f"solver at fT: Omega {OmT:.3f}, c {top['c']:.4f}")
print(f"  S_d/formula {top['dd']/GAM:.4f}")
print(f"  S_g/formula {top['gg']/(BET*OmT**2):.4f}")
print(f"square-root depletion charge: drain {bulk[0]:.5f}, gate {bulk[1]:.5f}")
print(f"  |c| {c_bulk:.5f}, saturation voltage {vsat*U:.4f} V")
print(f"with diffusion: drain {dif['dd']:.5f}")
print(f"  gate {dif['gg']/small**2:.5f}, Im c {dif['c'].imag:.5f}")
print(f"saturation velocity, rough input {v_sat*100:.0e} cm/s")
print(f"length-averaged drift speed/saturation velocity {v_ratio:.4f}")
print(f"length beyond saturation velocity, drift only {L_vs*1e9:.3f} nm")
print(f"hole mass, rough input {m_hole:.1f} m_e")
print(f"hole density/(2D states per area in kT) {degen:.3f}")
print(f"oxide field at source {F_ox*1e-8:.3f} MV/cm")
print(f"hole barrier {barrier:.1f} eV, mass {m_ox:.1f} m_e (rough)")
print(f"log10 of tunnelling attenuation {log_tun:.1f}")
print(f"gate sheet resistance {R_sheet:.0f} ohm, R_g {R_g:.3f} ohm")
print(f"gate-resistance noise/induced gate noise {r_gate:.4f}")
print(f"traps {N_trap*1e-6:.0e} /cm3/eV, decay {decay*1e9:.1f} nm (rough)")
print(f"trap flicker noise/drain thermal noise {S_flick/S_d:.4f}")
print("PASS")
```

Running it gives:

```
temperature 300 K, oxide 10 nm
L 2 um, W 100 um, fingers 10
overdrive U 0.50 V, mobility 100 cm2/Vs
phosphorus 1.0e+16 cm^-3, n_i 1.0e+10 cm^-3
frequency 20 MHz
Cox 3.453 fF/um2, C = W L Cox 690.6 fF
Cgs 460.4 fF, Cgg 481.1 fF
twice bulk Fermi potential 0.714 V, body factor m 1.0987
saturation voltage U/m 0.4551 V
gd0 0.8633 mS, gm 0.7857 mS
drain current 196.4 uA, fT 271.6 MHz
Omega = w C/gd0 0.1005
drain coefficient 0.66667, gate 0.11852, cross 0.11111
|c| 0.39528, correlated share 0.15625
source weight changes sign at x/L 0.5556 (solver)
S_d 9.535e-24 A2/Hz, root 3.088 pA/rtHz
S_g 1.713e-26 A2/Hz, root 0.1309 pA/rtHz
Im S_gd 1.598e-25 A2/Hz
gate conductance g_g 0.7755 uS
solver, Omega 0.01: S_d coeff 0.66667
  gate 0.11852, cross 0.11111
solver at 20 MHz: c -0.0183+0.3951j
  first-order Re c -0.0183
  S_d/formula 1.0003
  S_g/formula 0.9997
solver at fT: Omega 1.365, c -0.2357+0.3703j
  S_d/formula 1.0516
  S_g/formula 0.9484
square-root depletion charge: drain 0.66549, gate 0.11889
  |c| 0.39657, saturation voltage 0.4602 V
with diffusion: drain 0.64966
  gate 0.10104, Im c 0.42714
saturation velocity, rough input 8e+06 cm/s
length-averaged drift speed/saturation velocity 0.0284
length beyond saturation velocity, drift only 0.404 nm
hole mass, rough input 0.6 m_e
hole density/(2D states per area in kT) 0.166
oxide field at source 0.641 MV/cm
hole barrier 4.5 eV, mass 0.4 m_e (rough)
log10 of tunnelling attenuation -57.5
gate sheet resistance 10 ohm, R_g 1.667 ohm
gate-resistance noise/induced gate noise 0.0059
traps 1e+17 /cm3/eV, decay 0.1 nm (rough)
trap flicker noise/drain thermal noise 0.0090
PASS
```
